\section*{Irreversible island nucleation and the one-third power law}

\section{Islands already in place}

Suppose a surface already carries $N$ islands per adsorption site and that no new ones form. Atoms arrive at flux $F$ (monolayers per second), diffuse with coefficient $D$ (site areas per second) and stick to the first island they meet. Let $n$ be the number of adatoms per site. In mean field, capture is proportional to the product of the average densities, with a dimensionless capture number $\sigma$:
\begin{equation}
\frac{dn}{dt}=F-\sigma DNn,\qquad
n(t)=\frac{F}{\sigma DN}\left(1-e^{-\sigma DNt}\right),
\end{equation}
for $n(0)=0$. After a few lifetimes $1/(\sigma DN)$ the adatom density is flux times lifetime, $n=F/(\sigma DN)$.

These adatoms occasionally meet each other. Two adatoms move relative to each other with diffusion coefficient $2D$, and each pair must be counted once, so dimers form at the rate $\tfrac12(2D)\sigma_1n^2=\sigma_1Dn^2$, where $\sigma_1$ is the capture number of an adatom. If each dimer is a new island, the number added while a coverage $\theta=Ft$ is deposited is about
\begin{equation}
\Delta N\approx\sigma_1Dn^2\,\frac{\theta}{F}
=\frac{\sigma_1}{\sigma^2}\,\frac{F}{D}\,\frac{\theta}{N^2}.
\end{equation}
Well below the density at which $\Delta N=N$, nucleation multiplies the islands quickly; well above it, nucleation adds few. The dividing density obeys $N^3=(\sigma_1\theta/\sigma^2)(F/D)$. This estimate already contains the one-third power. It lacks the correct prefactor, because $N$ was held fixed while it grew, and it does not say when the power holds.

\section{The rate equations}

Now let the islands form during deposition. Adatoms are the only mobile species; dimers neither move nor break up; nothing evaporates; islands do not coalesce; atoms landing directly on islands are neglected, which restricts the model to small coverage. The capture numbers are constants, the same $\sigma$ for every island size. With $R=D/F$ and $N_s$ the density of islands of $s$ atoms, the balances per deposited monolayer are
\begin{align}
\frac{dn}{d\theta}&=1-2\sigma_1Rn^2-\sigma Rn\sum_{s\ge2}N_s,\\
\frac{dN_2}{d\theta}&=\sigma_1Rn^2-\sigma RnN_2,\\
\frac{dN_s}{d\theta}&=\sigma Rn\,(N_{s-1}-N_s),\qquad s\ge3.
\end{align}
The factor 2 appears because each dimer uses two adatoms. When the island equations are summed, each term $\sigma RnN_s$ occurs once as a loss from size $s$ and once as a gain for size $s+1$, and cancels. With $N=\sum_{s\ge2}N_s$,
\begin{equation}
\frac{dn}{d\theta}=1-2\sigma_1Rn^2-\sigma RnN,\qquad
\frac{dN}{d\theta}=\sigma_1Rn^2,
\label{pair}
\end{equation}
with $n(0)=N(0)=0$. Weighting the sum by $s$ instead leaves $2\sigma_1Rn^2+\sigma RnN$ for the islands, since each capture raises one size by one. This cancels the adatom losses, so $n+\sum_s sN_s=\theta$: all deposited atoms are accounted for.

The result to be derived is
\begin{equation}
N\simeq\left(\frac{3\sigma_1\theta}{\sigma^2}\right)^{1/3}
\left(\frac FD\right)^{1/3},\qquad \theta\sqrt R\gg1.
\label{law}
\end{equation}

\section{First derivation: balance of arrival and capture}

Assume that, after a short initial stage, nearly every arriving atom is soon captured by an island. Then $dn/d\theta$ and $2\sigma_1Rn^2$ are both small compared with 1, and the first of equations \eqref{pair} reduces to $1=\sigma RnN$. Hence
\begin{equation}
n=\frac1{\sigma RN},\qquad
\frac{dN}{d\theta}=\frac{\sigma_1}{\sigma^2RN^2}.
\end{equation}
Multiplying by $N^2$ and integrating from $N=0$ at $\theta=0$ gives
\begin{equation}
\frac{N^3}{3}=\frac{\sigma_1\theta}{\sigma^2R},
\end{equation}
which is \eqref{law}. The factor 3 comes from letting $N$ grow during deposition.

The assumption must now be checked on the solution. Write $a=3\sigma_1/\sigma^2$ and $\tau=\theta\sqrt R$, so that $N=(a\theta/R)^{1/3}$. The two neglected terms are
\begin{align}
2\sigma_1Rn^2&=\frac{2\sigma_1}{\sigma^2RN^2}
=\frac{2a}{3RN^2}=\frac23\,a^{1/3}\tau^{-2/3},\\
\frac{dn}{d\theta}&=-\frac{n}{3\theta}
=-\frac{1}{3\sigma RN\theta}=-\frac{1}{3\sigma a^{1/3}}\,\tau^{-4/3}.
\end{align}
The second line uses $n\propto1/N\propto\theta^{-1/3}$. Both terms vanish for $\tau\gg1$, and the pair loss is the larger. Starting the integration at $\theta=0$, where the balance does not hold, is harmless for the same reason. The initial stage lasts until $\theta\sim R^{-1/2}$ and leaves an error of order $R^{-3/2}$ in $N^3$, smaller than $a\theta/R$ by a factor of order $1/\tau$. The neglected pair loss, which accumulates throughout the deposition, causes a larger relative error, of order $\tau^{-2/3}$; the second derivation gives its size.

The argument also covers coefficients that change with coverage. Let a fraction $g(\theta)$ of the flux land on bare surface while the rest joins islands directly, and let $\sigma_1$ and $\sigma$ depend on $\theta$. The balance becomes $n=g/(\sigma RN)$, and the same integration yields
\begin{equation}
N^3=\frac3R\int_0^\theta\frac{\sigma_1g^2}{\sigma^2}\,d\theta'.
\label{general}
\end{equation}
The prefactor changes but the exponent does not. For $\sigma_1=3$, $\sigma=7(1+5\theta)$, $g=1-\theta$, $R=10^{12}$ and $\theta=0.1$, integration of the rate equations gives $2.238\times10^{-5}$ islands per site, against $2.239\times10^{-5}$ from \eqref{general}. The exponent does move if the ratio $\sigma_1/\sigma^2$ depends on $R$: for $\sigma_1/\sigma^2\propto R^{-p}$, \eqref{general} gives $N\propto R^{-(1+p)/3}$. With the illustrative value $p=0.06$ the integrated slope is $-0.353$. Some such drift is always present in two-dimensional diffusion, where a sink of radius $r$ has a capture number of about $2\pi/\ln(\xi/r)$ when the distance $\xi$ an adatom travels before capture is much larger than $r$, and $\xi$ grows with $R$. The effective $p$ is a few hundredths and of either sign: negative for point-like islands, positive for compact islands at $\theta=0.1$. On a lattice the exponent therefore differs from one third by one or two hundredths even at large $R$.

\section{Second derivation: scaling and a growth law}

This derivation does not assume a balance. Set $u=n\sqrt R$, $v=N\sqrt R$ and $\tau=\theta\sqrt R$. Then $dn/d\theta=du/d\tau$ and $Rn^2=u^2$, and \eqref{pair} becomes
\begin{equation}
u'=1-2\sigma_1u^2-\sigma uv,\qquad v'=\sigma_1u^2,\qquad u(0)=v(0)=0.
\label{scaled}
\end{equation}
Since $R$ has disappeared,
\begin{equation}
N(\theta,R)=R^{-1/2}\,v(\theta\sqrt R).
\label{collapse}
\end{equation}
This ties the dependence on $R$ to that on coverage: if $v\propto\tau^q$, then $N\propto\theta^qR^{-(1-q)/2}$. It remains to find $q$.

For $\tau\ll1$ there are few partners to meet, so $u\approx\tau$, $v\approx\sigma_1\tau^3/3$ and
\begin{equation}
N\approx\tfrac13\sigma_1R\,\theta^3 .
\end{equation}
Here $q=3$, and the island density increases with $D/F$, because faster diffusion produces more encounters. The law \eqref{law}, with the opposite trend, belongs to large $\tau$, which is treated in four steps.

\emph{Islands grow without bound in $v$.} At $u=0$ we have $u'=1$, so $u$ stays non-negative and $v$ never decreases. Suppose $v$ had a finite bound $V$. Then $u'\ge1-2\sigma_1u^2-\sigma Vu$. Let $u_*$ be the positive root of the right-hand side. For $u\le u_*/2$ the slope $u'$ exceeds a positive constant, so $u$ reaches $u_*/2$ and cannot fall below it again. From then on $v'\ge\sigma_1u_*^2/4$, and $v$ passes any bound, a contradiction. Hence $v\to\infty$.

\emph{Adatoms become rare in $u$.} Once $v$ exceeds a chosen $V$, $u'\le1-\sigma Vu$, so $u$ eventually lies below any value larger than $1/(\sigma V)$. As $V$ is arbitrary, $u\to0$.

\emph{The product settles.} Let $w=uv$. From \eqref{scaled},
\begin{equation}
w'=u'v+uv'=v\left(1-\sigma w-2\sigma_1u^2\right)+\sigma_1u^3 .
\end{equation}
Take any small $\varepsilon>0$. At late times, $w>1/\sigma+\varepsilon$ implies $w'<-\sigma\varepsilon v+\sigma_1u^3$, which is negative and growing in size. If $w<1/\sigma-\varepsilon$, then $w'>v(\sigma\varepsilon-2\sigma_1u^2)$, which is positive and growing. So $w$ enters the band of half-width $\varepsilon$ around $1/\sigma$ and stays there; that is, $w\to1/\sigma$. The balance $n\approx1/(\sigma RN)$ has now been proved.

\emph{Growth law.} Since $v^2v'=\sigma_1u^2v^2=\sigma_1w^2\to\sigma_1/\sigma^2$, integration gives $v^3/(3\tau)\to\sigma_1/\sigma^2$, or $v\simeq(a\tau)^{1/3}$. Thus $q=1/3$, and \eqref{collapse} gives
\begin{equation}
N\simeq R^{-1/2}\,(a\theta)^{1/3}R^{1/6}=(a\theta)^{1/3}R^{-1/3}.
\end{equation}

The same equations supply the leading error. Write $\delta=2\sigma_1u^2+u'$, so that $\sigma uv=1-\delta$ and $v^2v'=(\sigma_1/\sigma^2)(1-2\delta+\delta^2)$. Because $\sigma_1u^2=v'$, the integral of $2\delta$ is $4v+2u$, and
\begin{equation}
v^3=a\,(\tau-4v-2u+K),\qquad K(\tau)=\int_0^\tau\delta^2\,d\tau' .
\label{exact}
\end{equation}
$K$ stays bounded. Indeed $\delta^2\le8\sigma_1^2u^4+2u'^2$, and $u^4\sim\tau^{-4/3}$ has a finite integral. Multiplying the first of equations \eqref{scaled} by $u'$ gives
\begin{equation}
u'^2=\frac{d}{d\tau}\left(u-\frac{2\sigma_1}{3}u^3-\frac{\sigma}{2}vu^2\right)
+\frac{\sigma\sigma_1}{2}u^4 ,
\end{equation}
whose integral is also bounded, since $vu^2=wu\to0$. Inserting $v\simeq(a\tau)^{1/3}$ in the term $-4v$ of \eqref{exact} and taking the cube root,
\begin{equation}
v=(a\tau)^{1/3}\left[1-\tfrac43a^{1/3}\tau^{-2/3}+O(\tau^{-1})\right].
\label{corr}
\end{equation}
The limiting law therefore overestimates $N$ at large finite $\tau$. Differentiating \eqref{corr} term by term, a step supported here by the numbers below rather than by proof, gives at fixed $\theta$
\begin{equation}
\frac{\partial\ln N}{\partial\ln R}
=-\frac12+\frac12\frac{d\ln v}{d\ln\tau}
\approx-\frac13+\frac49a^{1/3}\tau^{-2/3}.
\label{slope}
\end{equation}

\section{What each derivation assumes}

Both derivations rest on the mean-field equations, so neither tests whether average densities and capture numbers describe a real surface. They differ in what they add.

The first assumes the balance of arrival and capture and justifies it afterwards by consistency. That shows the solution is possible, not that the system reaches it from a bare surface. In return, the argument is local in coverage and accepts varying coefficients, as in \eqref{general}.

The second proves that the bare surface leads to the balance, and it gives the size of the error. Its price is constant capture numbers: if they varied with $\theta$, the change of variables would not remove $R$. Scaling alone does not fix the exponent either; it needs the growth law $q=1/3$.

The exponent also rests on assumptions shared by both derivations: dimers do not break up, dimers do not move, and nothing evaporates. The last two are relaxed here in turn.

\emph{Mobile dimers.} Let dimers, of density $m$, diffuse as fast as adatoms, and let $N$ count the larger, immobile islands. For $n\ll N$ most adatoms and most dimers end on islands, so
\begin{equation}
n=\frac1{\sigma RN},\qquad
\sigma_1Rn^2=\sigma RmN\;\Rightarrow\; m=\frac{\sigma_1n^2}{\sigma N}.
\end{equation}
A new immobile island needs an adatom to meet a dimer, with relative diffusion $2D$:
\begin{equation}
\frac{dN}{d\theta}=2\sigma Rnm=\frac{2\sigma_1Rn^3}{N}
=\frac{2\sigma_1}{\sigma^3R^2N^4}
\;\Rightarrow\;
N^5=\frac{10\,\sigma_1\theta}{\sigma^3R^2}.
\end{equation}
Now $N\propto(F/D)^{2/5}$. Integration at $R=10^{11}$, including encounters between dimers, gives a slope of $-0.398$; with immobile dimers it gives $-0.333$.

\emph{Evaporation.} If adatoms evaporate after a mean time $\tau_a$, the loss $n/\tau_a$ competes with capture $\sigma DNn$. For $\sigma DN\tau_a\ll1$, with pair losses also negligible and deposition lasting much longer than $\tau_a$, $n=F\tau_a$ and
\begin{equation}
N=\sigma_1R\,(F\tau_a)^2\theta=\sigma_1DF\tau_a^2\,\theta ,
\end{equation}
linear in the flux. In the opposite case evaporation hardly matters: with $\sigma DN\tau_a=1000$ at the final coverage, $N$ falls by $0.1\,\%$ relative to no evaporation.

\section{A worked example}

Take a model square lattice of spacing $0.30$ nm with a hop barrier of $0.40$ eV, a total hop-rate prefactor of $10^{13}\ \mathrm{s^{-1}}$, $T=300$ K, $F=0.01$ monolayer per second, $\theta=0.1$, $\sigma_1=3$ and $\sigma=7$. For a random walk in two dimensions $D$ is a quarter of the total hop rate, in site areas per second:
\begin{equation}
D=\tfrac14\,10^{13}\,e^{-0.40\,\mathrm{eV}/k_BT}\ \mathrm{s^{-1}}
=4.77\times10^5\ \mathrm{s^{-1}},\qquad R=4.77\times10^7 .
\end{equation}
The crossover scale $R^{-1/2}=1.4\times10^{-4}$ monolayer is far below $\theta$, and $\tau=690$. With $a=9/49=0.184$, the limiting law gives
\begin{equation}
N=\left(\frac{0.184\times0.1}{4.77\times10^7}\right)^{1/3}
=7.28\times10^{-4}\ \text{per site}.
\end{equation}
Integration of \eqref{pair} gives $7.21\times10^{-4}$, or $8.0\times10^{11}\ \mathrm{cm^{-2}}$. The limiting law is about $1\,\%$ higher than this, and the correction in \eqref{corr} brings it to $7.21\times10^{-4}$ as well. These figures compare solutions of the same model. The capture numbers are chosen inputs; since $N\propto(\sigma_1/\sigma^2)^{1/3}$, other reasonable values shift $N$ by tens of percent. Atoms landing directly on islands, which it neglects, would lower $N$ by about $3\,\%$ at this coverage, as \eqref{general} shows with $g=1-\theta$ and constant capture numbers. The typical island spacing is $0.30\ \mathrm{nm}/\sqrt N=11$ nm, and an island holds on average $(\theta-n)/N\approx139$ atoms. The adatom density is $4.1\times10^{-6}$ per site, so nearly all deposited atoms are in islands.

A tenfold flux raises $N$ by a factor of $2.13$, slightly less than $10^{1/3}=2.15$, as \eqref{slope} requires. Temperature enters through $D$. Since $N\propto D^{-1/3}$ in the limit, $\ln N$ plotted against $1/k_BT$ has a slope of one third of the barrier, $0.133$ eV. Between 295 and 305 K the integrated densities give $0.132$ eV, in agreement with \eqref{slope}. This presumes stable dimers, which is a real restriction at this temperature. If a dimer breaks up at the hop rate times $e^{-E_b/k_BT}$, a bond of $E_b=0.3$ eV lowers $N$ by about $17\,\%$ and raises the slope to $0.20$ eV; the slope returns to within a few meV of $0.132$ eV only for $E_b\gtrsim0.4$ eV. Reading a barrier from such a plot by multiplying by three thus requires large $\tau$, stable and immobile dimers, negligible evaporation, a ratio $\sigma_1/\sigma^2$ that does not vary with $R$, and islands that start only where adatoms meet. If defects supply a fixed density of islands well above the one predicted here, $N$ hardly depends on temperature and the plot no longer shows the barrier.

For constant capture numbers, the approach to the limit at $\theta=0.1$ is seen in the local slope $\partial\ln N/\partial\ln R$:
\begin{center}
\begin{tabular}{ccc}
$R$ & integrated & from \eqref{slope}\\
$10^4$ & $-0.285$ & $-0.279$\\
$10^6$ & $-0.3229$ & $-0.3216$\\
$10^8$ & $-0.3310$ & $-0.3308$\\
$10^{10}$ & $-0.3328$ & $-0.3328$
\end{tabular}
\end{center}
At $R=10^4$, where $\tau=10$, the limiting law overestimates $N$ by $16\,\%$ of the integrated value, and a fitted power would be visibly weaker than one third. The numerical output also contains the checks of the size-resolved equations, the scaling \eqref{collapse} and the early stage.

\section*{Values computed for the example and the checks}
\begin{verbatim}
capture numbers s1, s: 3, 7
a = 3 s1/s^2: 0.18367
lattice spacing: 0.30 nm; barrier: 0.40 eV
total hop-rate prefactor: 1.0e+13 1/s
T: 300 K; F: 0.01 ML/s; theta: 0.1 ML
D: 4.7669e+05 site areas/s
R = D/F: 4.7669e+07
crossover coverage scale R^(-1/2): 1.448e-04 ML
tau = theta sqrt(R): 690.4
N, integrated: 7.2099e-04 per site
N, limiting formula: 7.2767e-04 per site
N, formula with first correction: 7.2061e-04 per site
N, integrated, converted: 8.011e+11 cm^-2
n, integrated: 4.1363e-06 per site
n, limiting formula: 4.1184e-06 per site
mean island size (theta-n)/N: 138.7 atoms
island spacing N^(-1/2): 11.17 nm
N at tenfold flux: 1.5374e-03 per site
ratio of N at tenfold flux: 2.1324
10^(1/3): 2.1544
apparent energy, 295 to 305 K: 0.1321 eV
apparent energy, corrected formula: 0.1320 eV
barrier/3: 0.1333 eV
At theta = 0.1 ML: R | N integrated | N limit (per site) | dlnN/dlnR integrated | corrected formula
1e+04 | 1.0592e-02 | 1.2247e-02 | -0.28507 | -0.27890
1e+06 | 2.5544e-03 | 2.6384e-03 | -0.32285 | -0.32161
1e+08 | 5.6433e-04 | 5.6844e-04 | -0.33096 | -0.33081
1e+10 | 1.2227e-04 | 1.2247e-04 | -0.33281 | -0.33279
1e+12 | 2.6375e-05 | 2.6384e-05 | -0.33322 | -0.33322
size hierarchy, R=1e6: sum N_s 2.554373e-03 per site
two-equation N, R=1e6: 2.554373e-03 per site
hierarchy total mass: 0.100000 ML
N sqrt(R) at R=1e6, theta=0.1: 2.554373
N sqrt(R) at R=1e8, theta=0.01: 2.554373
early dlnN/dlnR at tau=0.01: 0.9998
correction coefficient, integrated: -0.7497
correction coefficient, formula: -0.7579
varying capture, R=1e12: N 2.2377e-05 per site
varying capture, integral formula: 2.2386e-05 per site
varying capture, dlnN/dlnR: -0.3332
s1 as R^(-0.06), dlnN/dlnR: -0.3532
immobile dimers, R=1e11, dlnN/dlnR: -0.3331
mobile dimers, R=1e11, dlnN/dlnR: -0.3982
mobile dimers, N integrated: 1.529e-05 per site
mobile dimers, N formula: 1.543e-05 per site
evaporation case: D 1e+05 site areas/s, lifetime 1e-04 s
evaporation case, s D N lifetime: 2.10e-04
evaporation case, dlnN/dlnF: 0.9997
weak evaporation (s D N lifetime = 1000), change of N: -0.100 %
\end{verbatim}
